# Which metal reduces which oxide: formation free energy per oxygen atom: verification in Python

```python
"""
Result under test: with pure phases, the metal whose oxide has the more
negative formation free energy PER OXYGEN ATOM reduces the other oxide.
The free energy per formula unit does not decide the direction.
Symbols: G = formation free energy of one formula unit (eV), from metal and
O2 at 1 bar; g = G / (oxygen atoms per formula); gap = g(Al2O3) - g(MgO).
A positive gap means that Mg reduces Al2O3.
Solid-state inputs are rough measured values with at most two figures.
O2 is computed with spin-unrestricted PBE in the def2-TZVP basis.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, linprog
from pyscf import dft, gto, lib

lib.num_threads(1)
EV = const.e
K_EV = const.k / EV
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
ROOM = 298.15
BAR = 1.0e5


# ---------- O2 molecule from density-functional theory ----------
def run_pbe(atoms):
    molecule = gto.M(atom=atoms, basis="def2-tzvp", spin=2, verbose=0)
    field = dft.UKS(molecule)
    field.xc = "pbe"
    field.grids.level = 3
    field.conv_tol = 1e-9
    field.kernel()
    if not field.converged:
        density = field.make_rdm1()
        field = field.newton()
        field.kernel(density)
    assert field.converged
    return field


def run_o2(length):
    return run_pbe(f"O 0 0 0; O 0 0 {length}")


lengths = np.array([1.17, 1.20, 1.23, 1.26])
energies = np.array([run_o2(r).e_tot for r in lengths]) * HARTREE_EV
center = lengths.mean()
curve = np.poly1d(np.polyfit(lengths - center, energies - energies[0], 3))
offset = brentq(curve.deriv(), -0.045, 0.045)
bond = center + offset
stiffness = curve.deriv(2)(offset) * EV / 1e-20
o_mass = 15.995 * const.atomic_mass
wavenumber = np.sqrt(2 * stiffness / o_mass) / (2 * np.pi * const.c) / 100
o2_field = run_o2(bond)
gradient = o2_field.nuc_grad_method()
gradient.verbose = 0
force = np.abs(gradient.kernel()).max()
assert force < 3e-3  # hartree/bohr; integration grid and cubic fit
atom_field = run_pbe("O 0 0 0")
binding = (2 * atom_field.e_tot - o2_field.e_tot) * HARTREE_EV
ROUGH_BINDING = 5.2
overbinding = binding - ROUGH_BINDING
assert overbinding > 0.5

# ---------- O2 entropy: closed form against explicit level sums ----------
o2_mass = 2 * o_mass
rotation_unit = const.hbar**2 / (o_mass * (bond * 1e-10)**2)
vibration_quantum = const.h * const.c * wavenumber * 100


def o2_entropy(temperature):
    kt = const.k * temperature
    wavelength = const.h / np.sqrt(2 * np.pi * o2_mass * kt)
    x = vibration_quantum / kt
    translation = np.log(kt / (BAR * wavelength**3)) + 2.5
    rotation = np.log(kt / (2 * rotation_unit)) + 1
    vibration = x / np.expm1(x) - np.log1p(-np.exp(-x))
    return translation + rotation + vibration + np.log(3)


def o2_potential_from_levels(temperature):
    kt = const.k * temperature
    box = 1e-7
    n = np.arange(1, 60001, dtype=float)
    box_sum = np.exp(-const.h**2 * n**2 / (8 * o2_mass * box**2 * kt)).sum()
    odd = np.arange(1, 400, 2, dtype=float)
    rotor = ((2 * odd + 1)
             * np.exp(-rotation_unit * odd * (odd + 1) / kt)).sum()
    oscillator = np.exp(-vibration_quantum * np.arange(60) / kt).sum()
    states = (box_sum / box)**3 * kt / BAR * rotor * oscillator * 3
    return -temperature * np.log(states)  # in units of k


s_o2 = o2_entropy(ROOM)
s_o2_levels = -(o2_potential_from_levels(ROOM + 0.5)
                - o2_potential_from_levels(ROOM - 0.5))
assert abs(s_o2 - s_o2_levels) < 5e-3  # finite box and discrete rotor

# ---------- rough solid-state inputs ----------
# heats in eV per metal atom; entropies in k per formula unit or metal atom
HEAT = {"Al": -8.7, "Mg": -6.2}
S_METAL = {"Al": 3.4, "Mg": 3.9}
S_OXIDE = {"Al": 6.1, "Mg": 3.2}
FORMULA = {"Al": (2, 3), "Mg": (1, 1)}
# (transition temperature in K, latent heat in eV per atom)
MELT = {"Al": (930.0, 0.11), "Mg": (920.0, 0.088)}
BOIL_MG = (1400.0, 1.3)


def solid_reference_g(metal, temperature, heat=HEAT):
    """Formation free energy relative to the solid metal at all T."""
    n_metal, n_oxygen = FORMULA[metal]
    entropy = (S_OXIDE[metal] - n_metal * S_METAL[metal]
               - n_oxygen / 2 * s_o2)
    return n_metal * heat[metal] - K_EV * temperature * entropy


def formation_g(metal, temperature, heat=HEAT, boiling=True):
    """Formation free energy relative to the stable phase of the metal."""
    transitions = [MELT[metal]]
    if metal == "Mg" and boiling:
        transitions.append(BOIL_MG)
    lowering = sum(latent * max(0.0, temperature / t_change - 1)
                   for t_change, latent in transitions)
    return (solid_reference_g(metal, temperature, heat)
            + FORMULA[metal][0] * lowering)


def oxygen_gap(temperature, heat=HEAT, boiling=True):
    return (formation_g("Al", temperature, heat, boiling) / 3
            - formation_g("Mg", temperature, heat, boiling))


# ---------- equilibrium by minimizing total free energy ----------
def equilibrium(species, amounts):
    names = list(species)
    balance = [[species[name][0].get(element, 0) for name in names]
               for element in amounts]
    answer = linprog([species[name][1] for name in names], A_eq=balance,
                     b_eq=list(amounts.values()), method="highs")
    assert answer.success
    return dict(zip(names, answer.x)), answer.fun


def aluminium_magnesium(g_al, g_mg, mg_potential=0.0):
    return {"Al": ({"Al": 1}, 0.0), "Mg": ({"Mg": 1}, mg_potential),
            "Al2O3": ({"Al": 2, "O": 3}, g_al),
            "MgO": ({"Mg": 1, "O": 1}, g_mg)}


G_al, G_mg = formation_g("Al", ROOM), formation_g("Mg", ROOM)
gap = oxygen_gap(ROOM)
mixture = {"Mg": 3, "Al": 2, "O": 3}
phases, total = equilibrium(aluminium_magnesium(G_al, G_mg), mixture)
exchange = total - G_al
assert G_al < G_mg and G_al / 2 < G_mg and G_al / 3 > G_mg
assert abs(phases["MgO"] - 3) < 1e-6 and abs(phases["Al"] - 2) < 1e-6
assert abs(exchange + 3 * gap) < 1e-6

# random oxide pairs: which metal takes the oxygen?
rng = np.random.default_rng(4)
pairs = formula_failures = metal_failures = 0
while pairs < 200:
    a, c = rng.integers(1, 3, 2)
    b, d = rng.integers(1, 4, 2)
    first, second = rng.uniform(-18, -2, 2)
    if abs(first / b - second / d) < 0.01:
        continue
    result, _ = equilibrium(
        {"A": ({"A": 1}, 0.0), "B": ({"B": 1}, 0.0),
         "oxide A": ({"A": a, "O": b}, first),
         "oxide B": ({"B": c, "O": d}, second)},
        {"A": 12, "B": 12, "O": 6})
    assert min(result["oxide A"], result["oxide B"]) < 1e-6
    a_wins = result["oxide A"] > result["oxide B"]
    assert a_wins == (first / b < second / d)
    formula_failures += a_wins != (first < second)
    metal_failures += a_wins != (first / a < second / c)
    pairs += 1
assert formula_failures > 0 and metal_failures > 0


# oxygen pressure at which metal and oxide coexist
def coexistence_log_pressure(metal, free_energy):
    n_metal, n_oxygen = FORMULA[metal]
    low, high = -800.0, 0.0
    for _ in range(40):
        middle = (low + high) / 2
        result, _ = equilibrium(
            {"metal": ({"M": 1}, 0.0),
             "gas": ({"O": 2}, K_EV * ROOM * middle),
             "oxide": ({"M": n_metal, "O": n_oxygen}, free_energy)},
            {"M": n_metal, "O": 2 * n_oxygen})
        if result["oxide"] > 0.5:
            high = middle
        else:
            low = middle
    return (low + high) / 2


log_pressure = {}
for metal, value in (("Al", G_al), ("Mg", G_mg)):
    formula_value = 2 * value / FORMULA[metal][1] / (K_EV * ROOM)
    searched = coexistence_log_pressure(metal, value)
    assert abs(searched - formula_value) < 1e-3
    log_pressure[metal] = searched / np.log(10)

# an error in the O2 energy cancels only when oxygen is balanced
G_al_shifted = G_al + 1.5 * overbinding
G_mg_shifted = G_mg + 0.5 * overbinding
_, shifted_total = equilibrium(
    aluminium_magnesium(G_al_shifted, G_mg_shifted), mixture)
shifted_exchange = shifted_total - G_al_shifted
assert abs(shifted_exchange - exchange) < 1e-6
formula_difference = G_al - G_mg
shifted_difference = G_al_shifted - G_mg_shifted
assert abs(shifted_difference - formula_difference) > 0.5

# rounding of the heats, and reversal at high temperature
rounded_heats = [{"Al": HEAT["Al"] + x, "Mg": HEAT["Mg"] + y}
                 for x, y in itertools.product((-0.05, 0.05), repeat=2)]
smallest_gap = min(oxygen_gap(ROOM, heat) for heat in rounded_heats)
assert smallest_gap > 0
reversal = brentq(oxygen_gap, 1400, 2300)
reversal_range = [brentq(lambda t, h=heat: oxygen_gap(t, h), 1400, 2300)
                  for heat in rounded_heats]
assert all(oxygen_gap(t, boiling=False) > 0 for t in range(300, 2301, 50))


def hot_equilibrium(temperature):
    mg_liquid = MELT["Mg"][1] * (1 - temperature / MELT["Mg"][0])
    mg_gas = mg_liquid + BOIL_MG[1] * (1 - temperature / BOIL_MG[0])
    al_liquid = MELT["Al"][1] * (1 - temperature / MELT["Al"][0])
    species = aluminium_magnesium(solid_reference_g("Al", temperature),
                                  solid_reference_g("Mg", temperature))
    species["Mg liquid"] = ({"Mg": 1}, mg_liquid)
    species["Mg gas"] = ({"Mg": 1}, mg_gas)
    species["Al liquid"] = ({"Al": 1}, al_liquid)
    return equilibrium(species, mixture)[0]


assert hot_equilibrium(reversal - 10)["MgO"] > 2.99
assert hot_equilibrium(reversal + 10)["Al2O3"] > 0.99

# smallest Mg activity that still reduces alumina to Al and MgO
MELT_USE = 1000.0
threshold = {}
for temperature in (ROOM, MELT_USE):
    kt = K_EV * temperature
    threshold[temperature] = np.exp(-oxygen_gap(temperature) / kt)
    for factor, expected in ((1.1, 3.0), (0.9, 0.0)):
        species = aluminium_magnesium(
            formation_g("Al", temperature), formation_g("Mg", temperature),
            kt * np.log(factor * threshold[temperature]))
        found, _ = equilibrium(species, mixture)
        assert abs(found["MgO"] - expected) < 1e-6

# ---------- sizes of neglected effects ----------
SPINEL_FROM_OXIDES = -0.3
with_spinel = aluminium_magnesium(G_al, G_mg)
with_spinel["spinel"] = ({"Mg": 1, "Al": 2, "O": 4},
                         G_al + G_mg + SPINEL_FROM_OXIDES)
little_mg, little_total = equilibrium(with_spinel,
                                      {"Mg": 3, "Al": 8, "O": 12})
much_mg, _ = equilibrium(with_spinel, mixture)
assert abs(little_mg["spinel"] - 3) < 1e-6
assert abs(much_mg["MgO"] - 3) < 1e-6
spinel_per_mg = (little_total - 4 * G_al) / 3

INTERFACE, THICKNESS = 1.0, 1.0  # J/m2 and nm
DENSITY, MOLAR_MASS = 4000.0, 0.102  # kg/m3 and kg/mol
oxygen_density = 3 * DENSITY / MOLAR_MASS * const.N_A
interface_shift = INTERFACE / (oxygen_density * THICKNESS * 1e-9) / EV
assert interface_shift < smallest_gap

CP_MISMATCH = 0.5  # k per oxygen atom


def heat_capacity_shift(temperature):
    return CP_MISMATCH * K_EV * abs(
        temperature - ROOM - temperature * np.log(temperature / ROOM))


BARRIER, ATTEMPTS = 1.5, 1e13  # eV and 1/s
wait_years = np.exp(BARRIER / (K_EV * ROOM)) / ATTEMPTS / const.year

# ---------- printed record ----------
print(f"Room temperature: {ROOM:.2f} K; kT = {K_EV * ROOM:.5f} eV")
print(f"Heat input per Al, Mg atom: {HEAT['Al']}, {HEAT['Mg']} eV")
print(f"Entropy input Al, Al2O3: {S_METAL['Al']}, {S_OXIDE['Al']} k")
print(f"Entropy input Mg, MgO: {S_METAL['Mg']}, {S_OXIDE['Mg']} k")
print(f"Al melting input: {MELT['Al'][0]:.0f} K, {MELT['Al'][1]} eV")
print(f"Mg melting input: {MELT['Mg'][0]:.0f} K, {MELT['Mg'][1]} eV")
print(f"Mg boiling input: {BOIL_MG[0]:.0f} K, {BOIL_MG[1]} eV")
print(f"PBE O2 bond length: {bond:.3f} angstrom")
print(f"PBE O2 harmonic wavenumber: {wavenumber:.0f} 1/cm")
print(f"Residual force at that length: {force:.1e} hartree/bohr")
print(f"PBE O2 binding, no zero-point energy: {binding:.2f} eV")
print(f"Rough measured O2 binding: {ROUGH_BINDING} eV")
print(f"PBE O2 overbinding: {overbinding:.2f} eV per O2")
print(f"O2 entropy, closed form: {s_o2:.3f} k per molecule")
print(f"O2 entropy, level sums: {s_o2_levels:.3f} k per molecule")
print(f"G per formula, Al2O3: {G_al:.2f} eV")
print(f"G per formula, MgO: {G_mg:.2f} eV")
print(f"G per formula if written Al4O6: {2 * G_al:.2f} eV")
print(f"G per metal atom, Al2O3: {G_al / 2:.2f} eV")
print(f"G per metal atom, MgO: {G_mg:.2f} eV")
print(f"g per O atom, Al2O3: {G_al / 3:.2f} eV")
print(f"g per O atom, MgO: {G_mg:.2f} eV")
to_kj = EV * const.N_A / 1000
print(f"Per mole O2, Al2O3: {2 * G_al / 3 * to_kj:.0f} kJ/mol")
print(f"Per mole O2, MgO: {2 * G_mg * to_kj:.0f} kJ/mol")
print(f"Gap g(Al2O3) - g(MgO): {gap:.3f} eV per O")
print(f"Smallest gap within rounding of heats: {smallest_gap:.3f} eV per O")
print(f"Exchange 3 Mg + Al2O3: {exchange:.2f} eV per Al2O3")
print(f"Random oxide pairs tested: {pairs}")
print(f"Failures of per-formula rule: {formula_failures}")
print(f"Failures of per-metal-atom rule: {metal_failures}")
print(f"log10(pO2/bar), Al with Al2O3: {log_pressure['Al']:.1f}")
print(f"log10(pO2/bar), Mg with MgO: {log_pressure['Mg']:.1f}")
print(f"G(Al2O3) - G(MgO): {formula_difference:.2f} eV")
print(f"Same with overbound O2: {shifted_difference:.2f} eV")
print(f"Exchange with overbound O2: {shifted_exchange:.2f} eV")
print(f"Gap at {MELT_USE:.0f} K: {oxygen_gap(MELT_USE):.3f} eV per O")
print(f"Order reverses near: {reversal:.0f} K (Mg vapour at 1 bar)")
print(f"Reversal range from rounding of heats: "
      f"{min(reversal_range):.0f} to {max(reversal_range):.0f} K")
print(f"Gap at 2300 K without boiling: "
      f"{oxygen_gap(2300, boiling=False):.3f} eV per O")
print(f"Threshold Mg activity, room: {threshold[ROOM]:.1e}")
print(f"Threshold Mg activity, {MELT_USE:.0f} K: {threshold[MELT_USE]:.3f}")
print(f"Spinel from oxides, rough input: {SPINEL_FROM_OXIDES} eV")
print(f"Little Mg, spinel product: {spinel_per_mg:.2f} eV per Mg")
print(f"Interface input: {INTERFACE} J/m2 on {THICKNESS} nm alumina")
print(f"Alumina density input: {DENSITY:.0f} kg/m3")
print(f"Interface shift: {interface_shift:.3f} eV per O")
print(f"Heat-capacity mismatch input: {CP_MISMATCH} k per O")
print(f"Its shift at {MELT_USE:.0f} K: "
      f"{heat_capacity_shift(MELT_USE):.3f} eV per O")
print(f"Its shift at reversal: {heat_capacity_shift(reversal):.3f} eV per O")
print(f"Jump barrier, attempt rate inputs: {BARRIER} eV, {ATTEMPTS:.0e} 1/s")
print(f"Mean wait per jump at room temperature: {wait_years:.1e} years")
print("finished without a failed check")
```

Running it gives:

```
Room temperature: 298.15 K; kT = 0.02569 eV
Heat input per Al, Mg atom: -8.7, -6.2 eV
Entropy input Al, Al2O3: 3.4, 6.1 k
Entropy input Mg, MgO: 3.9, 3.2 k
Al melting input: 930 K, 0.11 eV
Mg melting input: 920 K, 0.088 eV
Mg boiling input: 1400 K, 1.3 eV
PBE O2 bond length: 1.219 angstrom
PBE O2 harmonic wavenumber: 1562 1/cm
Residual force at that length: 5.2e-05 hartree/bohr
PBE O2 binding, no zero-point energy: 6.25 eV
Rough measured O2 binding: 5.2 eV
PBE O2 overbinding: 1.05 eV per O2
O2 entropy, closed form: 24.684 k per molecule
O2 entropy, level sums: 24.684 k per molecule
G per formula, Al2O3: -16.43 eV
G per formula, MgO: -5.86 eV
G per formula if written Al4O6: -32.86 eV
G per metal atom, Al2O3: -8.22 eV
G per metal atom, MgO: -5.86 eV
g per O atom, Al2O3: -5.48 eV
g per O atom, MgO: -5.86 eV
Per mole O2, Al2O3: -1057 kJ/mol
Per mole O2, MgO: -1132 kJ/mol
Gap g(Al2O3) - g(MgO): 0.388 eV per O
Smallest gap within rounding of heats: 0.305 eV per O
Exchange 3 Mg + Al2O3: -1.16 eV per Al2O3
Random oxide pairs tested: 200
Failures of per-formula rule: 31
Failures of per-metal-atom rule: 46
log10(pO2/bar), Al with Al2O3: -185.2
log10(pO2/bar), Mg with MgO: -198.3
G(Al2O3) - G(MgO): -10.57 eV
Same with overbound O2: -9.52 eV
Exchange with overbound O2: -1.16 eV
Gap at 1000 K: 0.358 eV per O
Order reverses near: 1740 K (Mg vapour at 1 bar)
Reversal range from rounding of heats: 1655 to 1824 K
Gap at 2300 K without boiling: 0.284 eV per O
Threshold Mg activity, room: 2.8e-07
Threshold Mg activity, 1000 K: 0.016
Spinel from oxides, rough input: -0.3 eV
Little Mg, spinel product: -0.69 eV per Mg
Interface input: 1.0 J/m2 on 1.0 nm alumina
Alumina density input: 4000 kg/m3
Interface shift: 0.088 eV per O
Heat-capacity mismatch input: 0.5 k per O
Its shift at 1000 K: 0.022 eV per O
Its shift at reversal: 0.070 eV per O
Jump barrier, attempt rate inputs: 1.5 eV, 1e+13 1/s
Mean wait per jump at room temperature: 7.2e+04 years
finished without a failed check
```
